Zero-average sum rule for the refractive index

The refractive index n(ω) of a metal, averaged over all frequencies, deviates from 1 by nothing:

∫₀^∞ [n(ω) − 1] dω = 0.

An index below 1 in the EUV and X-ray range is therefore paid for by an index above 1 elsewhere. The derivation below states premises that suffice for the rule. It then turns the rule into a tool for merging optical constants from two instruments that leave a gap between their ranges.

1. Conventions and premises

Fields vary as exp(−iωt). The relative permittivity is ε(ω) = 1 + χ(ω), the magnetic permeability is that of vacuum, and the complex index is N = n + iκ with N² = ε. Define also

g(ω) = −iωχ(ω),

which is the conductivity divided by ε₀ when all currents of the medium are counted in it. The medium is homogeneous and isotropic, and its response is linear and local. The premises are:

(a) Causality. The polarization follows the field and does not precede it. Accordingly χ is analytic in the upper half-plane Im ω > 0. For the metal treated here, g is also continuous down to the real axis, including ω = 0, where g(0) is finite.

(b) Real response. A real field produces a real polarization, so χ(−ω*) = χ(ω)*.

(c) Absorption. Re g(ω) > 0 at every finite real ω. The metal takes energy from a steady field at each frequency.

(d) Free-electron limit. As |ω| → ∞ in the closed upper half-plane, ω²χ(ω) → −ωp² uniformly, with ωp² = Nₑe²/(ε₀m). Here Nₑ is the density of all electrons, e the elementary charge and m the electron mass.

2. The complex index has no branch point in the upper half-plane

Causality makes ε analytic. The square root of ε could still have a branch point where ε = 0, so zeros have to be excluded first.

Take ω = a + ib with b > 0. Cauchy's formula gives g(ω) from an integral with the kernel 1/(x − ω). The same integral with 1/(x − ω*) is zero, because ω* lies outside the upper half-plane. Subtract the two. The combined kernel falls as 1/|x|² and g tends to zero by (d), so the large arc drops out. What remains is an integral over the real axis:

g(ω) = (1/2πi) ∫ g(x) [1/(x − ω) − 1/(x − ω*)] dx = (b/π) ∫ g(x) / [(x − a)² + b²] dx.

The weight is real and positive. Taking the real part and using (c) gives Re g(ω) > 0 throughout the upper half-plane.

Now write

−iωε(ω) = −iω + g(ω).

The real part of the right side is b + Re g, which is positive. Hence ε has no zero there. More follows: both −iωε and −iω have positive real parts, so their phases lie between −π/2 and π/2. Their ratio is ε, whose phase therefore lies strictly between −π and π. The principal square root N = √ε is then analytic in the upper half-plane, and Re N > 0.

On the real axis with ω > 0, the phase of −iω is −π/2 and that of −iωε still lies strictly between −π/2 and π/2. The phase of ε lies between 0 and π, so N is continuous up to the axis, with n > 0 and κ > 0. This is the physical index of an absorbing medium. Negative ω follows from (b), which gives N(−ω) = N(ω)*.

3. Bounds at high and low frequency

From N² − 1 = χ,

N − 1 = χ/(N + 1).

Since Re N ≥ 0, |N + 1| ≥ 1 and therefore |N − 1| ≤ |χ|. By (d) there is a constant C with |N − 1| ≤ C/|ω|² for large |ω|.

Near the origin, ε = 1 + ig/ω. If G bounds |g| there, then |N| ≤ √(1 + G/|ω|). The index of a metal diverges at zero frequency, but no faster than |ω|^(−1/2), which is integrable.

4. Closing the contour

Integrate N − 1 along the real axis from −R to R, passing the origin on a small semicircle of radius r in the upper half-plane, and return along the large semicircle of radius R. The function is analytic inside, so Cauchy's theorem makes the total zero.

• Large semicircle: the magnitude is at most πR · C/R² = πC/R, which vanishes as R → ∞.
• Small semicircle: the magnitude is at most πr · [1 + √(1 + G/r)], which vanishes as r → 0.

What is left is

∫₋∞^∞ [N(ω) − 1] dω = 0.

By N(−ω) = N(ω)*, the contributions of ω and −ω add to 2[n(ω) − 1]. Therefore

∫₀^∞ [n(ω) − 1] dω = 0.

5. What the rule says about the EUV and X-ray range

As ω → ∞, N → 1, so the denominator N + 1 in Section 3 tends to 2. Hence

ω²[n(ω) − 1] → −ωp²/2.

Beyond some frequency, n is below 1. That part of the integral is negative, so n must exceed 1 over some range at lower frequency. To leading order in 1/ωc, the part above a high cutoff ωc is

∫ from ωc to ∞ of [n − 1] dω ≈ −ωp²/(2ωc).

6. A rule for merged data

Use photon energy E = ħω and P = ħωp. Suppose n is known from 0 to Ea, from ellipsometry with a Drude continuation to zero energy, and from Eb to Ec, from EUV reflectometry. Define

A = ∫ from 0 to Ea of (n − 1) dE,
B = ∫ from Eb to Ec of (n − 1) dE.

Let Ec lie so far above all resonances of the metal that the leading term of Section 5 gives the integral above Ec. The sum rule then fixes the mean index n̄ in the gap between Ea and Eb:

n̄ = 1 − [A + B − P²/(2Ec)] / (Eb − Ea).

7. Numerical illustration: a model metal

The numbers here belong to a model metal. Its permittivity has one free-carrier term and two resonances:

ε(E) = 1 − P₀²/(E² + iΓ₀E) + Σⱼ Pⱼ²/(Eⱼ² − E² − iΓⱼE), j = 1, 2.

All its parameters are assumed:

• Free carriers: P₀ = 8 eV, Γ₀ = 0.5 eV.
• Interband resonance: P₁ = 16 eV, E₁ = 3 eV, Γ₁ = 3 eV.
• Shallow-core resonance: P₂ = 15 eV, E₂ = 45 eV, Γ₂ = 15 eV.

The model meets the premises. The poles of χ lie at E = 0, at −iΓ₀ and at −iΓⱼ/2 ± √(Eⱼ² − Γⱼ²/4). The factor ω in g removes the pole at zero, and the others lie in the lower half-plane. Each term adds a nonnegative amount to Re g on the real axis, and the free-carrier term adds a positive one. At high energy the terms combine to P² = P₀² + P₁² + P₂², so P = 23.3 eV.

From n² − κ² = Re ε and n² + κ² = |ε|, the index is

n = √[(|ε| + Re ε)/2].

At a wavelength of 13.5 nm this gives n = 0.9636, which is below 1.

Let the ellipsometry range end at Ea = 6 eV and let reflectometry cover Eb = 30 eV to Ec = 300 eV. Integrating the model index over the two known ranges, and adding the tail, gives:

• Ellipsometry range: A = 18.42 eV.
• Reflectometry range: B = −6.359 eV.
• Free-electron tail: −P²/(2Ec) = −0.9083 eV.

The positive area at low energy exceeds the combined negative area of the other two parts. The gap must supply the remaining negative area, and its mean index is

n̄ = 0.5353.

Direct integration of the model across the gap, which the estimate did not use, gives 0.5354. The two agree to better than 0.001. The difference comes from replacing the tail by its leading term.

The same formula shows how a calibration error spreads. If the reflectometry index is too high by a constant δ from Eb to Ec, then B rises by δ(Ec − Eb), and n̄ falls by

δ(Ec − Eb)/(Eb − Ea).

For δ = 0.001, the inferred mean index in the gap falls by 0.0112. The error is multiplied by 11.2, the ratio of the width of the reflectometry range to that of the gap.